# Appendix A. Polarity lifetime ratio of a metal-gate stack from its flat-band voltage

A gate voltage divides into three parts: the flat-band voltage, the band bending in the semiconductor, and the voltage across the dielectric stack. Reversing the gate voltage leaves the first part unchanged, so the gate voltages $+V$ and $-V$ in general stress the stack unequally. We derive the ratio of the two lifetimes for a power-law lifetime model, together with the equation that fixes the band bendings in it.

## A.1 Conventions and premises

The coordinate $x$ is normal to the layers. The metal fills $x<-d$, the dielectric stack $-d<x<0$, and the semiconductor $x>0$. The elementary charge is $q>0$ and Boltzmann's constant is $k$. The electrostatic potential $\phi(x)$ is zero in the neutral bulk of the semiconductor, and the gate voltage $V_G$ is measured from the substrate contact. The signed band bending and the signed stack voltage are

$$\psi=\phi(0),\qquad V_{\mathrm{stack}}=\phi(-d)-\phi(0).$$

A positive $\psi$ bends the bands downward at the surface and attracts electrons. The subscripts $+$ and $-$ refer to the stresses $V_G=+V$ and $V_G=-V$, with $V>0$. The magnitudes of the band bending are $s_\pm=|\psi_\pm|$.

The derivation rests on four premises.

**P1 (stack).** The structure is planar, laterally uniform and held at a constant temperature $T$. The stack consists of layers of thickness $d_i$ and field-independent permittivity $\varepsilon_i$. The metal is an equipotential with work function $W_m$.

**P2 (no charges or dipoles).** There is no fixed or trapped charge in the layers or at their interfaces, before or during the stress, and no interface carries a dipole layer. The local vacuum level is therefore continuous and follows the potential: $E_{\mathrm{vac}}(x)=E_{\mathrm{vac}}(\infty)-q\phi(x)$.

**P3 (semiconductor).** The semiconductor has permittivity $\varepsilon_s$, electron affinity $\chi$, band gap $E_g$ and a uniform density $N_D$ of fully ionised donors. Electrons and holes are in equilibrium, with a single Fermi level $E_{F,s}$ from the substrate contact up to the interface. Their densities are the local Fermi–Dirac densities of parabolic bands with effective densities of states $N_c$ and $N_v$.

**P4 (lifetime law).** The lifetime $t$, defined as the time to a fixed failed fraction at fixed area and temperature, is

$$t=C\,|V_{\mathrm{stack}}|^{-m}, \tag{A1}$$

with the same constant $C$ and the same exponent $m>0$ in both polarities.

## A.2 Voltage balance and flat-band voltage

A gate voltage $V_G$ lowers the Fermi level of the metal relative to that of the semiconductor:

$$E_{F,m}=E_{F,s}-qV_G .$$

A work function is the distance from the Fermi level to the local vacuum level. At the metal surface and in the neutral bulk, whose work function is $W_s$, we therefore have

$$E_{\mathrm{vac}}(-d)=E_{F,m}+W_m,\qquad E_{\mathrm{vac}}(\infty)=E_{F,s}+W_s .$$

By P2 the difference of these two levels is $-q\phi(-d)$. Subtracting the second equation from the first gives

$$-q\phi(-d)=-qV_G+W_m-W_s .$$

Since $\phi(-d)=\psi+V_{\mathrm{stack}}$, this is the voltage balance

$$V_G=V_{\mathrm{fb}}+\psi+V_{\mathrm{stack}},\qquad V_{\mathrm{fb}}=\frac{W_m-W_s}{q}. \tag{A2}$$

Section A.4 shows that $\psi$ and $V_{\mathrm{stack}}$ both vanish at $V_G=V_{\mathrm{fb}}$, which identifies $V_{\mathrm{fb}}$ as the flat-band voltage.

To find $W_s$, introduce the Fermi–Dirac integrals

$$\mathcal F_j(\eta)=\frac{1}{\Gamma(j+1)}\int_0^\infty\frac{z^j\,dz}{1+e^{z-\eta}},\qquad j>-1 .$$

They are positive, and integration by parts gives $\mathcal F_j'=\mathcal F_{j-1}$ for $j>0$. With the bulk band edges $E_c$ and $E_v$, define

$$\eta_n=\frac{E_{F,s}-E_c}{kT},\qquad \eta_p=\frac{E_v-E_{F,s}}{kT}=-\eta_n-\frac{E_g}{kT}.$$

Neutrality of the bulk and the definition of the electron affinity then read

$$N_c\mathcal F_{1/2}(\eta_n)-N_v\mathcal F_{1/2}(\eta_p)=N_D,\qquad W_s=\chi-kT\eta_n . \tag{A3}$$

The left side of the neutrality condition increases strictly with $\eta_n$ and takes all real values. It thus fixes $\eta_n$, and with it $W_s$ and $V_{\mathrm{fb}}$.

## A.3 Charge and field

### The stack

Let $Q$ be the charge per unit area on the gate. The field vanishes inside the metal and the stack holds no charge. By Gauss's law the displacement therefore equals $Q$ in every layer and at the semiconductor surface. The field in layer $i$ is $\mathcal E_i=Q/\varepsilon_i$, and adding the voltage drops $\mathcal E_i d_i$ gives

$$V_{\mathrm{stack}}=\frac{Q}{c_{\mathrm{st}}},\qquad \frac{1}{c_{\mathrm{st}}}=\sum_i\frac{d_i}{\varepsilon_i},\qquad \mathcal E_i=\frac{c_{\mathrm{st}}}{\varepsilon_i}\,V_{\mathrm{stack}}, \tag{A4}$$

where $c_{\mathrm{st}}$ is the stack capacitance per unit area. Each layer field is a fixed multiple of $V_{\mathrm{stack}}$. A power law in the field of any one layer, with a prefactor and exponent independent of polarity, consequently has the form (A1), with the factor $(c_{\mathrm{st}}/\varepsilon_i)^{-m}$ absorbed into $C$.

### The semiconductor

The potential shifts both band edges by $-q\phi$. With $u=q\phi/kT$, the carrier densities of P3 are

$$n=N_c\mathcal F_{1/2}(\eta_n+u),\qquad p=N_v\mathcal F_{1/2}(\eta_p-u),$$

and Poisson's equation is

$$\varepsilon_s\frac{d^2\phi}{dx^2}=q\,(n-p-N_D).$$

Multiply both sides by $d\phi/dx$. The left side becomes the derivative of $\tfrac12\varepsilon_s(d\phi/dx)^2$, and on the right $q\,d\phi=kT\,du$. Integrating from the bulk, where the potential and the field vanish, gives

$$\frac{\varepsilon_s}{2}\left(\frac{d\phi}{dx}\right)^2=kT\,G(u),\qquad G(u)=\int_0^u(n-p-N_D)\,du'. \tag{A5}$$

The rule $\mathcal F_{3/2}'=\mathcal F_{1/2}$ evaluates the integral:

$$G(u)=N_c\left[\mathcal F_{3/2}(\eta_n+u)-\mathcal F_{3/2}(\eta_n)\right]+N_v\left[\mathcal F_{3/2}(\eta_p-u)-\mathcal F_{3/2}(\eta_p)\right]-N_Du . \tag{A6}$$

By construction $G(0)=0$, and $G'(0)=0$ by (A3). The second derivative is

$$G''(u)=N_c\mathcal F_{-1/2}(\eta_n+u)+N_v\mathcal F_{-1/2}(\eta_p-u)>0 .$$

Hence $G'$ has the sign of $u$, and $G>0$ for $u\neq0$. By (A5) the field cannot vanish where $\phi\neq0$, so the potential runs monotonically from $\psi$ at the surface to zero in the bulk. The surface field $-d\phi/dx$ therefore has the sign of $\psi$. Multiplied by $\varepsilon_s$ it equals $Q$, which gives

$$Q(\psi)=\operatorname{sgn}(\psi)\sqrt{2\varepsilon_s kT\,G(q\psi/kT)} . \tag{A7}$$

Differentiating $Q^2$ with respect to $\psi$ gives the differential capacitance of the semiconductor per unit area,

$$c_s=\frac{dQ}{d\psi}=\frac{q\varepsilon_s\,(n-p-N_D)_{x=0}}{Q}. \tag{A8}$$

For $\psi\neq0$ the numerator and the denominator both have the sign of $\psi$, so $c_s>0$.

## A.4 Band bending and the signs of the voltage drops

Inserting (A4) and (A7) into (A2) leaves one equation for the band bending:

$$V_G-V_{\mathrm{fb}}=\psi+\frac{Q(\psi)}{c_{\mathrm{st}}}. \tag{A9}$$

Its right side is continuous, vanishes at $\psi=0$, increases strictly, and is at least $|\psi|$ in magnitude. It thus takes every real value once, and (A9) has a unique solution for each gate voltage. At $V_G=V_{\mathrm{fb}}$ that solution is $\psi=0$, with $Q=0$ and $V_{\mathrm{stack}}=0$.

The two terms on the right of (A9) have the same sign. It follows that $\psi$ and $V_{\mathrm{stack}}$ both have the sign of $V_G-V_{\mathrm{fb}}$ and that their magnitudes add:

$$|V_{\mathrm{stack}}|=|V_G-V_{\mathrm{fb}}|-|\psi| . \tag{A10}$$

This quantity is positive for $V_G\neq V_{\mathrm{fb}}$, because then $\psi\neq0$ and $Q\neq0$.

## A.5 The lifetime ratio

Take $V>|V_{\mathrm{fb}}|$, so that the two stress voltages lie on opposite sides of flat band. Write $U_\pm$ for the magnitudes of the two stack voltages.

At $V_G=+V$ the difference $V_G-V_{\mathrm{fb}}=V-V_{\mathrm{fb}}$ is positive. Thus $\psi_+=+s_+$, and (A10) gives

$$U_+=V-V_{\mathrm{fb}}-s_+ . \tag{A11}$$

At $V_G=-V$ the difference $V_G-V_{\mathrm{fb}}=-(V+V_{\mathrm{fb}})$ is negative. Thus $\psi_-=-s_-$, the stack voltage is $-V-V_{\mathrm{fb}}+s_-$, and its magnitude is

$$U_-=V+V_{\mathrm{fb}}-s_- . \tag{A12}$$

By P4 the lifetimes are $t_\pm=C\,U_\pm^{-m}$. The common constant cancels in their ratio $R=t_+/t_-=(U_-/U_+)^m$, and therefore

$$\boxed{\;R=\frac{t_+}{t_-}=\left[\frac{V+V_{\mathrm{fb}}-s_-}{V-V_{\mathrm{fb}}-s_+}\right]^m\;} \tag{A13}$$

The result holds under P1–P4 for $V>|V_{\mathrm{fb}}|$. The band bendings are the magnitudes of the solutions of (A9) at $V_G=\pm V$, so they depend on $V$ and $V_{\mathrm{fb}}$. The layer thicknesses and permittivities enter through $c_{\mathrm{st}}$ in that equation.

For $V<|V_{\mathrm{fb}}|$ both stresses lie on the same side of flat band, and the stack field has the same direction in both. Equation (A10) still applies and gives

$$R=\left[\frac{|V+V_{\mathrm{fb}}|-s_-}{|V-V_{\mathrm{fb}}|-s_+}\right]^m ,$$

which reduces to (A13) for $V>|V_{\mathrm{fb}}|$.

## A.6 Consequences for $V>|V_{\mathrm{fb}}|$

**Which polarity fails first.** Define a mean stack voltage and an offset,

$$\bar U=V-\frac{s_++s_-}{2},\qquad \Delta=V_{\mathrm{fb}}-\frac{s_--s_+}{2}.$$

Equations (A11) and (A12) become $U_\pm=\bar U\mp\Delta$. Both are positive, so $|\Delta|<\bar U$, and

$$\ln R=2m\,\operatorname{artanh}\frac{\Delta}{\bar U}. \tag{A14}$$

Negative stress gives the shorter life when $\Delta>0$, that is, when $V_{\mathrm{fb}}$ exceeds half the difference $s_--s_+$. Positive stress gives the shorter life when $\Delta<0$.

**Dependence on the gate work function.** Differentiating (A9) gives $d(V_G-V_{\mathrm{fb}})=(1+c_s/c_{\mathrm{st}})\,d\psi$, while (A4) gives $dV_{\mathrm{stack}}=(c_s/c_{\mathrm{st}})\,d\psi$. The fraction of a voltage increment that falls across the stack is therefore

$$f=\frac{dV_{\mathrm{stack}}}{d(V_G-V_{\mathrm{fb}})}=\frac{c_s}{c_s+c_{\mathrm{st}}},\qquad 0<f<1 . \tag{A15}$$

Let $W_m$ vary while $V$, $m$, the stack and the substrate stay fixed. Then $\partial U_+/\partial V_{\mathrm{fb}}=-f_+$ and $\partial U_-/\partial V_{\mathrm{fb}}=+f_-$. From $\ln R=m(\ln U_--\ln U_+)$ we obtain

$$\frac{\partial\ln R}{\partial V_{\mathrm{fb}}}=m\left(\frac{f_+}{U_+}+\frac{f_-}{U_-}\right)>0 . \tag{A16}$$

As $V_{\mathrm{fb}}\to-V$, the voltage $U_-$ tends to zero and $R\to0$. As $V_{\mathrm{fb}}\to+V$, the voltage $U_+$ tends to zero and $R\to\infty$. A single flat-band voltage between these limits thus makes the two lifetimes equal.

**Apparent voltage exponents.** At fixed $V_{\mathrm{fb}}$, (A15) gives $\partial U_\pm/\partial V=f_\pm$. The local slopes of lifetime against gate voltage on logarithmic axes are then

$$m_\pm=-\frac{\partial\ln t_\pm}{\partial\ln V}=m\,\frac{f_\pm V}{U_\pm},\qquad \frac{\partial\ln R}{\partial\ln V}=m_--m_+ . \tag{A17}$$

One exponent in the stack voltage therefore yields two apparent exponents in the gate voltage, one for each polarity.

## A.7 Numerical illustration: Pt on HfO₂ over n-type Si

Consider a platinum gate on 8 nm of HfO₂ over silicon with a donor density of 1 × 10¹⁷ cm⁻³, stressed at 300 K with gate voltages of magnitude 3 V. The compiled values used are the work function of Pt(111), 5.91 eV (Tran 2019), the band gap of Si, 1.12 eV (Wing 2021), and the static dielectric constant of Si, 11.7 (Ioffe Institute).

The remaining parameters are assumed. The HfO₂ is represented by one uniform layer of relative permittivity 20. The substrate is given an electron affinity of 4.0 eV and effective densities of states $N_c$ of 3 × 10¹⁹ cm⁻³ and $N_v$ of 3 × 10¹⁹ cm⁻³. The lifetime exponent is taken as 20. In line with P2, the gate is assumed to keep the work function of the free (111) surface. The results below are those of this model.

Equation (A3) places the bulk Fermi level 0.147 eV below the conduction band edge, so that $W_s$ is 4.147 eV. By (A2) the flat-band voltage is 1.763 V, and the condition $V>|V_{\mathrm{fb}}|$ is met. The stack capacitance is 0.0221 F/m². Solving (A9) for both polarities gives the following values.

| Quantity | $V_G=+V$ | $V_G=-V$ |
|---|---|---|
| Band bending $s_\pm$ (V) | 0.268 | 1.332 |
| Stack voltage $U_\pm$ (V) | 0.970 | 3.431 |
| Magnitude of the dielectric field (V/nm) | 0.121 | 0.429 |
| Magnitude of $Q/q$ (cm⁻²) | 1.34 × 10¹³ | 4.74 × 10¹³ |
| Fraction $f_\pm$ | 0.893 | 0.921 |
| Apparent exponent $m_\pm$ | 55.3 | 16.1 |

Under positive stress the surface electron density exceeds $N_D$, so the surface is accumulated. Under negative stress the surface hole density exceeds $N_D$, so it is inverted. The band bending is larger in inversion, and this lowers the offset from $V_{\mathrm{fb}}$ to a value $\Delta$ of 1.230 V.

The offset is positive, so negative stress gives the shorter life. The ratio $U_-/U_+$ is 3.54, and (A13) gives a lifetime ratio $t_+/t_-$ of **9.4 × 10¹⁰**, or 11.0 decades. Since $m_+>m_-$, this ratio falls as $V$ is raised from the chosen value.

The local slope (A16) corresponds to one decade of $R$ for every 97 mV of flat-band voltage. Replacing the platinum work function by the mid-gap value $\chi+E_g/2$, which is 4.56 eV, and solving (A9) again gives a flat-band voltage of 0.413 V and a lifetime ratio of 1.00. In this model the polarity asymmetry of the platinum gate thus arises from the 1.35 eV by which its Fermi level lies below the middle of the silicon gap when the vacuum levels are aligned.